# Parabolic oxidation does not identify the diffusion path through the scale

Suppose that an oxide scale of thickness $X$ grows for a time $t$ by diffusion through an oxide without internal structure. The transport property is a diffusivity $D$, with dimension length²/time, and the driving force enters as a pure number. The only length that can be formed is $\sqrt{Dt}$, so $X^2\propto Dt$, the parabolic law.

Grain boundaries bring in two more lengths, their width $\delta$ and their spacing $g$, and a second diffusivity. With $D_L$ for the lattice, $D_B$ for the boundaries and $\Lambda$ for the driving force, dimensions allow

$$X=\sqrt{D_Bt}\;F\!\left(\frac{D_L}{D_B},\frac{\delta}{g},\Lambda,\frac{g}{\sqrt{D_Bt}}\right).$$

If the last argument drops out, the law is again parabolic, and the boundaries change only its coefficient. Dimensions alone do not remove that argument. For straight boundaries of constant spacing it does drop out, provided the flow is steady and the oxygen pressure is uniform over each face of the scale. The example shows this for constant diffusivities and the later proof for pressure-dependent ones. A parabola is therefore no evidence that oxygen crossed the lattice.

## The flux law

Let oxygen ions of charge $-2e$ move inward, and let electrons also be mobile. Their electrochemical potentials are $\eta_i$ and $\eta_e$, and their number fluxes are

$$j_i=-\frac{\sigma_i}{4e^2}\nabla\eta_i,\qquad j_e=-\frac{\sigma_e}{e^2}\nabla\eta_e .$$

Local equilibrium of $\mathrm{O}+2e^-\rightleftharpoons\mathrm{O}^{2-}$ gives $\mu_O=\eta_i-2\eta_e$. In a uniform layer without external current, $2j_i+j_e=0$. Hence $\nabla\eta_i=-4e^2j_i/\sigma_i$ and $\nabla\eta_e=2e^2j_i/\sigma_e$. Subtracting twice the second from the first,

$$\nabla\mu_O=-4e^2j_i\left(\frac1{\sigma_i}+\frac1{\sigma_e}\right).$$

Define the oxygen diffusivity $D$ by $\sigma_i=4e^2cD/k_BT$, where $c$ is the number density of oxygen in the oxide. Then

$$j_i=-\frac{cD}{k_BT}\,t_e\nabla\mu_O,\qquad t_e=\frac{\sigma_e}{\sigma_e+\sigma_i}.$$

I now assume easy electronic conduction, $t_e\to1$. Then $\nabla\eta_e$ is negligible and $\nabla\eta_i=\nabla\mu_O$ in lattice and boundary alike, even if ions and electrons use different paths. If $p$ is the O₂ pressure in equilibrium with the oxide at a point, $\mu_O=\tfrac12k_BT\ln p+\text{constant}$, since one molecule supplies two atoms. Therefore

$$j=-\frac{cD}{2}\nabla\ln p. \tag{1}$$

Let $x$ run from the gas side, $x=0$, to the metal side, $x=X$. The pressure falls along $x$, so the flux is positive. Temperature and the end pressures are fixed, both interfaces are near equilibrium, and $\Lambda=\ln(p_{\rm out}/p_{\rm in})$.

## A counter-example

Take columnar grains whose boundaries run straight through the scale. Their cross-sections are squares or regular hexagons with distance $g$ between opposite sides, measured between boundary centres. Removing a strip $\delta/2$ along every side leaves a similar polygon with opposite sides $g-\delta$ apart. The interior fills $(1-\delta/g)^2$ of the area, and the boundaries fill

$$f=1-\left(1-\frac\delta g\right)^2=\frac{2\delta}{g}-\frac{\delta^2}{g^2}. \tag{2}$$

For hexagons with $\delta/g=0.1$, counting points nearer than $\delta/2$ to a wall gives 0.19, as does (2).

Let $D_L$ and $D_B$ be constants. In both paths $\ln p$ then falls linearly, with the same slope $-\Lambda/X$. At equal depth the pressures agree, so nothing drives oxygen sideways. The mean flux is

$$\bar j=\frac{c\bar D\Lambda}{2X},\qquad \bar D=(1-f)D_L+fD_B.$$

Growing a layer $dX$ consumes $c\,dX$ oxygen atoms per area. Oxygen arriving at the boundary ends is assumed to spread freely along the metal interface, so that the scale stays flat. If this spreading is slow, the ratio $X/g$ returns. For square grains and an interface that conducts $r$ times as well as a boundary, spreading adds a series length $\ell\approx0.07g/r$, and the law becomes $X^2/2+\ell X=kt$, with $k$ as defined below. This is parabolic only for $X\gg\ell$. For $g=0.5$ µm, $\ell$ is about 35 nm at $r=1$ and 350 nm at $r=0.1$. With little oxygen stored in the existing oxide, $c\,dX/dt=\bar j$, and

$$X\frac{dX}{dt}=k,\qquad k=\tfrac12\bar D\Lambda,\qquad X^2=2kt, \tag{3}$$

starting from $X=0$. The convention for $k$ includes the factor 2 in the last equation.

For numbers, take a model oxide at 1400 K with $p_{\rm out}=150$ Torr, $p_{\rm in}=10^{-27}$ Torr, $\delta=1$ nm, $g=0.5$ µm, $D_B=10^{-12}$ cm²/s and $D_L=10^{-19}$ cm²/s. Then $\Lambda=\ln(1.5\times10^{29})=67.18$ and

$$f=\frac{2}{500}-\frac1{500^2}=0.003996 .$$

The boundary term of $\bar D$ is $0.003996\times10^{-12}=3.996\times10^{-15}$ cm²/s. The lattice term is close to $10^{-19}$ cm²/s and does not alter these digits. Thus

$$k=\tfrac12(3.996\times10^{-15})(67.18)=1.342\times10^{-13}\ \text{cm}^2/\text{s}.$$

After 100 h, or $3.6\times10^5$ s, $X=\sqrt{2kt}=3.11$ µm, which is 3110 nm. After 25 h it is 1.55 µm. Four times the time gives twice the thickness, and the growth exponent $d\ln X/d\ln t$ is ½.

Someone who takes the parabola as proof of lattice diffusion would use $D_{\rm app}=2k/\Lambda=4.0\times10^{-15}$ cm²/s as the lattice diffusivity. The true value in this model is $4.0\times10^4$ times smaller. If the boundaries conducted no better than the lattice, (3) would give only 15.6 nm after 100 h, a formal comparison, since fields and space charge can matter in so thin a layer.

A boundary-free oxide with diffusivity $D_{\rm app}$ would have the same $k$ and the same $X(t)$ at every time. More precise thickness data could not separate the two under these fixed conditions.

## The general statement and its proof

The diffusivities of lattice and boundary may depend on $p$ in different ways. At equal depth the pressures then differ, and oxygen passes between the paths. One might expect this exchange to bring back the ratio $X/g$. For straight columns it does not.

**Statement.** Let the diffusivity depend on the lateral position $y$ and on the local pressure, but not otherwise on depth. If the pressure is uniform over each face of the scale and the flow is steady, then

$$\bar j=\frac{c}{2X}\int_{\ln p_{\rm in}}^{\ln p_{\rm out}}\left[(1-f)D_L+fD_B\right]d\ln p. \tag{4}$$

**Proof.** Write $u=\ln p$ and take a repeating unit of the grain pattern with cross-sectional area $A$. The flux along $x$ is

$$j_x=-\frac c2D(y,u)\frac{\partial u}{\partial x}.$$

No net oxygen leaves through the sides of the unit, because the pattern repeats. In steady flow the total current $I=\int j_x\,dA$ is therefore the same at every depth. Integrating it over depth multiplies it by $X$:

$$IX=\int dA\int_0^X j_x\,dx=-\frac c2\int dA\int_0^X D(y,u)\frac{\partial u}{\partial x}\,dx.$$

At fixed $y$, $D$ depends on $x$ only through $u$. The inner integral is thus an integral over $u$ from $u_{\rm out}$ to $u_{\rm in}$, and the minus sign reverses its limits:

$$IX=\frac c2\int dA\int_{u_{\rm in}}^{u_{\rm out}}D(y,u)\,du.$$

The right side depends on the end pressures but not on the pressure field between them. The boundaries occupy $fA$ and the lattice $(1-f)A$. Dividing by $AX$ gives (4). $\square$

Sideways exchange changes where the oxygen flows at each depth, but not the total. Inserting (4) in $c\,dX/dt=\bar j$ gives

$$k=\frac12\int_{\ln p_{\rm in}}^{\ln p_{\rm out}}\left[(1-f)D_L+fD_B\right]d\ln p, \tag{5}$$

which is constant if $f$, the temperature and the end pressures are constant. The parabola holds for any ratio of $D_B$ to $D_L$.

A numerical case with strong exchange tests this. Let $s$ be $\ln p$ scaled to run from 0 to 1 across the scale. In arbitrary units take $D_L=e^{1.5s}$ and $D_B=50e^{-2s}$, with a boundary strip along one edge of a two-dimensional cell, filling one tenth of its width. No oxygen crosses the side edges, so the cell is half of a mirror-symmetric repeating unit. When thickness equals cell width, $s$ varies sideways by up to 0.28, so the paths are far from equal pressure. For thicknesses of 0.3, 1 and 3 cell widths, the computed flux times thickness agrees with the path sum in (4) to within 0.01% of that sum.

### What the parabola does show

From $X^2=2kt$ follows $dX/dt=k/X$. At fixed driving force, the resistance of the scale to oxygen is then proportional to its thickness. That is all the time law says about transport in this description.

It does not even prove that the grain size is constant. Suppose that pressure is laterally uniform and that the mean diffusivity, independent of pressure, varies with relative depth as $\bar D(x/X)$. The resistance is proportional to

$$\int_0^X\frac{dx}{\bar D(x/X)}=X\int_0^1\frac{dz}{\bar D(z)},$$

which is again proportional to $X$. Constant grain size is sufficient for the parabola, not necessary.

### Storage in the scale

The steady-flow step needs little oxygen to be stored as nonstoichiometry. Consider a laterally uniform layer in which the excess density is $\Delta c$ at the gas side and zero at the metal side, and spreads with a constant chemical diffusivity $\tilde D$. Existing oxide stays at rest relative to the outer surface. The solution of the diffusion equation with $X=2\lambda\sqrt{\tilde Dt}$ is

$$c_{\rm ex}=\Delta c\left[1-\frac{\operatorname{erf}(x/2\sqrt{\tilde Dt})}{\operatorname{erf}\lambda}\right].$$

Its flux at $x=X$ is $\tilde D\Delta c\,e^{-\lambda^2}/(\sqrt{\pi\tilde Dt}\,\operatorname{erf}\lambda)$. This must equal $c\,dX/dt=c\lambda\sqrt{\tilde D/t}$. With $S=\Delta c/c$,

$$\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=S,\qquad k=X\frac{dX}{dt}=2\lambda^2\tilde D .$$

The law remains parabolic. For small $\lambda$, $\operatorname{erf}\lambda\approx(2/\sqrt\pi)(\lambda-\lambda^3/3)$ and $e^{\lambda^2}\approx1+\lambda^2$, so $S\approx2\lambda^2(1+2\lambda^2/3)$. Hence $k\approx S\tilde D(1-S/3)$, whereas steady flow gives $S\tilde D$. For $S=0.3$, a moving-boundary calculation and the full equation for $\lambda$ both give $k/\tilde D=0.2736$. For $S=10^{-4}$ the reduction of $k$ is 0.003%.

## Telling the paths apart

The missing information lies in the dependence on $g$. Let $k_L$ and $k_B$ be the values of (5) for pure lattice and pure boundary material. For $\delta\ll g$, $f\approx2\delta/g$ and

$$k(g)=k_L+\frac{2\delta}{g}(k_B-k_L).$$

The last term is the boundary excess, the gain over the same area filled with lattice. Doubling $g$ halves it, so $k(g)-k(2g)$ is half the excess. As a share of $k(g)$ the excess is

$$w=2\left[1-\frac{k(2g)}{k(g)}\right]. \tag{6}$$

The comparison holds temperature, end pressures, $\delta$ and both diffusivities fixed. If a treatment that changes the grain size also changes the dopants at the boundaries, (6) no longer isolates the path.

In the two-dimensional case above, doubling the cell width at fixed strip width gives $w=0.454$, as does the direct path sum. That scale has comparable contributions from both paths, and its law is as parabolic as that of either alone.

In the model oxide, doubling $g$ to 1 µm gives $k(2g)/k(g)=0.5003$, and the thickness after 100 h falls from 3.11 to 2.20 µm. A lattice-controlled scale would not respond. Equation (6) gives $w=0.9995$, slightly below the true share, mainly because of the small term in (2). With $a=2\delta/g$, $f(g)=a-a^2/4$ and $f(2g)=a/2-a^2/16$, so

$$\frac{2[f(g)-f(2g)]}{f(g)}=\frac{a-3a^2/8}{a-a^2/4}\approx1-\frac a8 .$$

Here $a/8=0.0005$, which accounts for the gap.

The two contributions are equal when $2\delta D_B/g\approx D_L$. For these inputs this requires $g\approx2\,\text{nm}\times10^7=2$ cm, so no micrometre-scale grain size would make the lattice the main path.

## When the grains change

### Columns that widen with depth

Suppose that new oxide forms at the metal side and that the columns, once formed, are frozen with spacing $g(x)=g_0+\beta x$. Keep boundary transport alone, with constant $D_B$, $f\approx2\delta/g$ and laterally uniform pressure. From (1), the mean flux is $\bar j=-c\,(\delta D_B/g)\,du/dx$. Since $\bar j$ is the same at every depth, multiplying by $g$ and integrating gives

$$\bar j\left(g_0X+\frac{\beta X^2}{2}\right)=c\,\delta D_B\Lambda .$$

With $c\,dX/dt=\bar j$, a second integration yields

$$\frac{g_0X^2}{2}+\frac{\beta X^3}{6}=\delta D_B\Lambda\,t. \tag{7}$$

The growth exponent is $t/(X\,dt/dX)$, or

$$n=\frac{g_0/2+\beta X/6}{g_0+\beta X/2}.$$

It falls from ½ for a thin scale to ⅓ when $\beta X\gg g_0$.

With $g_0=0.5$ µm and $\beta=0.1$, the right side of (7) after 100 h is 2.42 µm³, and $X=2.85$ µm, 8% below the constant-grain result. The exponent there is 0.463. Data over a limited range could pass for parabolic although the grain size is not constant.

### Grains that coarsen everywhere

Now let the spacing be uniform in depth but grow as $g^2=g_0^2+Kt$. In the same boundary-only approximation $k=\delta D_B\Lambda/g$, so $dX^2/dt=2\delta D_B\Lambda/g$. Differentiating the coarsening law gives $2g\,dg=K\,dt$, hence $dt/g=2\,dg/K$, and

$$X^2=\frac{4\delta D_B\Lambda}{K}(g-g_0). \tag{8}$$

At late times $g\propto t^{1/2}$ and $X\propto t^{1/4}$, so the grains eventually become wider than the scale is thick. For the numbers below this happens near 12 µm, after about $2\times10^4$ h, when the exponent has fallen to 0.26. Beyond that point the assumption of a flat scale is strained and the quarter power is a formal limit. If $g$ doubles in 100 h, $K=3g_0^2/t$ at that time. Equation (8) then gives ⅔ of the constant-grain $X^2$, and $X=2.54$ µm. The quarter power is not the final state if the lattice conducts at all: as $g$ grows without limit, (5) tends to $k_L$, and a parabola returns with the lattice coefficient. For the inputs above this would need grains well over 2 cm across, so it is a formal limit that no real scale would reach.

Both laws are slower than parabolic although diffusion through the scale controls growth throughout. A departure from the parabola thus does not rule out diffusion control.

## The model beside real scales

The inputs are round numbers in the rough regime of slow-growing alumina scales on heat-resistant alloys near 1400 K, where a thickness of a few micrometres after 100 h is of the right size. They describe no particular alloy. The chosen $p_{\rm in}$ corresponds to an aluminium activity near 0.3. Activities of $10^{-2}$ to $10^{-3}$ would give $\Lambda\approx63$ to 60 and lower $k$ by roughly 7 to 11%. Diffusivities constant over 29 decades of pressure are also an idealisation. The diffusivities are uncertain by orders of magnitude, and $D_L$ most of all, but the growth rate here hardly depends on $D_L$. Real scales can break the assumption of constant grain spacing. For the two changes chosen above, this lowers the 100 h thickness from 3.11 to 2.85 or 2.54 µm.

Other omissions can be sized for the same inputs:

- **Initial oxide.** A first layer $X_0$ with the same mean diffusivity as the later scale changes the law to $X^2=X_0^2+2kt$. For $X_0=50$ nm the thickness after 100 h rises by 0.013%. A first layer with far fewer boundaries would instead act as an added resistance and could slow growth strongly.
- **Electronic conduction.** With $c=7\times10^{22}$ cm⁻³, the mean ionic conductivity $4e^2c\bar D/k_BT$ is $1.5\times10^{-9}$ S/cm. If $\sigma_e$ is the same at every depth, keeping the loss of $k$ to 1% requires $t_e=0.99$, or $\sigma_e=99\sigma_i=1.5\times10^{-7}$ S/cm. If $\sigma_e$ varies with oxygen pressure, the average of $t_e$ over $\ln p$ must be 0.99, and a high average $\sigma_e$ does not ensure this. The quoted $\sigma_e$ is a lower bound. Inside a boundary the ionic conductivity is $3.7\times10^{-7}$ S/cm, so without conduction along the outer surface the electrons must crowd into the boundary mouths. A two-dimensional estimate then raises the loss to about 1.1% at 3 µm and 8% at 50 nm. Whether a given alumina scale reaches this must be established separately.
- **Gas supply.** Kinetic theory gives $p_{\rm out}/\sqrt{2\pi mk_BT}$ molecular impacts per area and time, with $m$ the mass of O₂. Growth at 50 nm needs $ck/(2X)$ molecules, a reaction probability of $4\times10^{-8}$ per impact. The supply of gas is ample, but a slow interface reaction is not thereby excluded.

Aluminium depletion in the alloy also preserves the time law, under the assumptions below. Al₂O₃ needs two metal atoms for three oxygen atoms, so the alloy loses aluminium at the rate $\tfrac23c\,dX/dt=B/\sqrt t$, with $B=\tfrac23c\sqrt{k/2}$. In a thick alloy with diffusivity $D_a$, neglecting the motion of the interface, the surface density drops by

$$\int_0^t\frac{B}{\sqrt{s}}\frac{ds}{\sqrt{\pi D_a(t-s)}}=B\sqrt{\frac{\pi}{D_a}},$$

because $s=t\sin^2\theta$ turns the time integral into $\int_0^{\pi/2}2\,d\theta=\pi$. The drop is constant in time. For $D_a=10^{-9}$ cm²/s and an aluminium density of $8\times10^{21}$ cm⁻³, it is 8.5% of that density; recession of the interface into an alloy of $8\times10^{22}$ atoms per cm³ would lower this to about 7.7%. Equilibrium with Al₂O₃ makes $p_{\rm in}\propto a_{\rm Al}^{-4/3}$. If the activity $a_{\rm Al}$ follows the density, $k$ falls by 0.18% for diffusivities independent of pressure. If instead $D_B\propto p^{-1/6}$, the integral (5) is dominated by the metal side, and the same $k$ falls by about 2%. The alloy must be much thicker than the diffusion length, 0.19 mm after 100 h.

Outward metal transport, stress, cracking and spalling are not sized here. Cracks and spalling can break the link between $X$ and transport resistance on which (3) rests. The numerical output lists the main values used above.

## Calculated quantities

```
TESTS
Largest path-sum error, 2D: 0.0095 %
Largest lateral spread of scaled ln p: 0.2761
2D boundary excess share, direct: 0.4539
2D share inferred by doubling grains: 0.4539
Hexagon boundary fraction, counted: 0.19
Hexagon boundary fraction, formula: 0.19
Moving-boundary k/D at storage 0.3, simulated: 0.2736
Moving-boundary k/D at storage 0.3, formula: 0.2736
MODEL INPUTS
Temperature: 1400 K
Outer O2 pressure: 150 Torr
Inner O2 pressure: 1e-27 Torr
Boundary width: 1 nm
Grain spacing: 0.5 um
Boundary diffusivity: 1e-12 cm2/s
Lattice diffusivity: 1e-19 cm2/s
GROWTH
ln(p_out/p_in): 67.18
Boundary area fraction: 0.003996
Mean = apparent lattice diffusivity: 3.996e-15 cm2/s
Apparent over true lattice diffusivity: 3.996e+04
Parabolic constant k: 1.342e-13 cm2/s
Thickness after 25 h: 1.554 um
Thickness after 100 h: 3.109 um
Lattice-only thickness after 100 h: 15.55 nm
Growth exponent, constant grains: 0.50000
k ratio, doubled over original grain spacing: 0.5003
Inferred boundary excess share: 0.99947
Thickness after 100 h, doubled spacing: 2.199 um
CHANGING GRAINS
Column widening per unit depth: 0.1
Thickness after 100 h, widening: 2.85 um
Growth exponent at 100 h, widening: 0.4632
Final spacing with coarsening: 1 um
Thickness after 100 h, coarsening: 2.539 um
Late boundary-only exponent, widening: 0.3337
Late boundary-only exponent, coarsening: 0.2505
OTHER NEGLECTED EFFECTS
Initial oxide thickness: 50 nm
Its effect on 100 h thickness: 0.01293 %
Stored excess oxygen fraction: 0.0001
Storage reduction of k: 0.003333 %
Oxygen density in oxide: 7e+22 cm^-3
Mean ionic conductivity: 1.486e-09 S/cm
Electronic conductivity for 1% loss: 1.471e-07 S/cm
Needed O2 reaction probability at 50 nm: 3.774e-08
Alloy diffusivity: 1e-09 cm2/s
Aluminium density in alloy: 8e+21 cm^-3
Aluminium surface depletion: 8.47 %
Reduction of k by depletion: 0.1757 %
Alloy diffusion length in 100 h: 0.1897 mm
```
